# Weak-field Hall conductivity as the area swept by the mean free path: verification in Python

```python
"""Weak-field Hall conductivity of a two-dimensional metal as a signed area.

Result under test (atomic units, electron charge -1, field B along +z, two spins):
    sigma_xy = -(B / (2 pi^2)) * A,   A = closed integral of L_x dL_y,
where L(k) is the vector mean free path on the Fermi line (L = velocity * lifetime
for a relaxation time; collision operator applied to L = velocity in general).
The line is followed along z cross velocity.  The collision operator must be symmetric.
Symbols: k wave vector, phi its polar angle, v velocity, tau lifetime,
density = |k / (v . k_hat)|, so that d2k delta(energy - mu) = density dphi.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

# ---------- units ----------
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_FS = sc.physical_constants["atomic unit of time"][0] * 1e15
FIELD_T = sc.hbar / (sc.e * (BOHR_NM * 1e-9) ** 2)
CONDUCTANCE_S = sc.e ** 2 / sc.hbar
SPEED = sc.physical_constants["atomic unit of velocity"][0]

# ---------- rough parameters in the regime of a PdCoO2 film ----------
lattice_nm, layer_nm, hopping_ev = 0.283, 0.59, 0.60
lifetime_fs, field_t, temperature_k = 80.0, 1.0, 300.0
film_nm, bar_width_nm, interlayer_ev = 10.0, 10000.0, 0.010

a = lattice_nm / BOHR_NM
t = hopping_ev / HARTREE_EV
tau0 = lifetime_fs / TIME_FS
B = field_t / FIELD_T
kT = sc.k * temperature_k / sc.e / HARTREE_EV
cell = np.sqrt(3) / 2 * a ** 2
N = 181
phi = 2 * np.pi * np.arange(N) / N


def band_energy(k):
    x, y = k[0] * a, np.sqrt(3) / 2 * k[1] * a
    return -2 * t * (np.cos(x) + 2 * np.cos(x / 2) * np.cos(y))


def band_velocity(k):
    x, y = k[0] * a, np.sqrt(3) / 2 * k[1] * a
    return np.array([2 * t * a * (np.sin(x) + np.sin(x / 2) * np.cos(y)),
                     2 * np.sqrt(3) * t * a * np.cos(x / 2) * np.sin(y)])


def fermi_line(energy):
    """Closed line of constant energy around the zone centre, by Newton steps."""
    unit = np.array([np.cos(phi), np.sin(phi)])
    radius = np.full(N, 2.69 / a)
    for _ in range(30):
        k = radius * unit
        radius = radius - (band_energy(k) - energy) / np.sum(band_velocity(k) * unit, 0)
    k = radius * unit
    assert np.max(np.abs(band_energy(k) - energy)) < 1e-11
    return k


def line_density(k, v):
    return np.abs(np.sum(k * k, 0) / np.sum(k * v, 0))


def derivative(f):
    """Spectral derivative with respect to phi along the last axis."""
    n = f.shape[-1]
    m = np.fft.fftfreq(n, 1 / n)
    return np.real(np.fft.ifft(1j * m * np.fft.fft(f, axis=-1), axis=-1))


def signed_area(k, v, path):
    """Area swept by path, followed along z cross v."""
    sense = np.sign(np.mean(np.sum(k * v, 0)))
    d = derivative(path)
    return sense * np.pi * np.mean(path[0] * d[1] - path[1] * d[0])


def electrons_per_cell(energy):
    k = fermi_line(energy)
    return 2 * cell * np.pi * np.mean(np.sum(k * k, 0)) / (4 * np.pi ** 2)


def line_sigma_xx(k, v, path):
    """Mean of sigma_xx and sigma_yy at zero field."""
    return np.mean(line_density(k, v) * np.sum(v * path, 0)) / (2 * np.pi)


def history_sigma_xy(k0, velocity, lifetime, b, step, duration):
    """Integrate orbits backwards in time and sum velocity times survival."""
    n = k0.shape[1]
    state = np.vstack([k0, np.ones(n), np.zeros((2, n))])

    def rate(s):
        v = velocity(s[:2])
        return np.array([b * v[1], -b * v[0], -s[2] / lifetime(s[:2], v),
                         s[2] * v[0], s[2] * v[1]])

    for _ in range(int(np.ceil(duration / step))):
        r1 = rate(state)
        r2 = rate(state + step / 2 * r1)
        r3 = rate(state + step / 2 * r2)
        r4 = rate(state + step * r3)
        state = state + step / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    v = velocity(k0)
    return np.mean(line_density(k0, v) * v[0] * state[4]) / np.pi


def history_slope(k0, velocity, lifetime, b, step, duration):
    """Field-odd sigma_xy / B: extrapolated to zero field, and at field b."""
    def odd(x):
        plus = history_sigma_xy(k0, velocity, lifetime, x, step, duration)
        minus = history_sigma_xy(k0, velocity, lifetime, -x, step, duration)
        return (plus - minus) / (2 * x)
    full = odd(b)
    return (4 * odd(b / 2) - full) / 3, full


# ---------- Fermi line of the half-filled band ----------
mu = brentq(lambda e: electrons_per_cell(e) - 1, 0.3 * t, 1.3 * t, xtol=1e-13)
kf = fermi_line(mu)
vf = band_velocity(kf)
speed = np.hypot(*vf)
density = line_density(kf, vf)
cyclotron_mass = np.mean(density)

# ---------- area law against orbit histories, uniform and anisotropic lifetime ----------
results = {}
for alpha in (-0.3, 0.0, 0.3):
    def lifetime(k, v, alpha=alpha):
        return tau0 * (1 + alpha * np.cos(6 * np.arctan2(k[1], k[0])))
    path = vf * lifetime(kf, vf)
    area = signed_area(kf, vf, path)
    slope, slope_full = history_slope(kf, band_velocity, lifetime, B,
                                      0.05 * tau0, 35 * tau0)
    error = abs(slope / (-area / (2 * np.pi ** 2)) - 1)
    assert error < 1e-4, (alpha, error)
    sxx = line_sigma_xx(kf, vf, path)
    hall_ratio = (-area / (2 * np.pi ** 2)) / sxx ** 2 / (-cell)
    results[alpha] = (area, sxx, hall_ratio, error, slope_full / slope - 1, slope_full)

# hole line: same curve, reversed velocity
hole_area = signed_area(kf, -vf, -vf * tau0)
hole_slope, _ = history_slope(kf, lambda k: -band_velocity(k),
                              lambda k, v: tau0, B, 0.05 * tau0, 30 * tau0)
assert hole_area < 0 < hole_slope
assert abs(hole_slope / (-hole_area / (2 * np.pi ** 2)) - 1) < 1e-4

# convex electron line: positive area for arbitrary positive lifetimes
dv = derivative(vf)
assert np.min(vf[0] * dv[1] - vf[1] * dv[0]) > 0
rng = np.random.default_rng(1)
for _ in range(200):
    log_tau = sum(0.5 * rng.normal() * np.cos(m * phi + 2 * np.pi * rng.random())
                  for m in range(1, 5))
    assert signed_area(kf, vf, vf * np.exp(log_tau)) > 0

# ---------- concave electron line, dimensionless model ----------
def star_velocity(k):
    """Gradient of k^2 / (2 g^2) with g = 1 + 0.2 cos(4 phi)."""
    angle, r = np.arctan2(k[1], k[0]), np.hypot(*k)
    g, dg = 1 + 0.2 * np.cos(4 * angle), -0.8 * np.sin(4 * angle)
    radial, around = r / g ** 2, -r * dg / g ** 3
    c, s = np.cos(angle), np.sin(angle)
    return np.array([radial * c - around * s, radial * s + around * c])


def star_tau(k, v):
    return np.exp(-0.8 * np.cos(4 * np.arctan2(k[1], k[0])))


angle = 2 * np.pi * np.arange(241) / 241
star_k = (1 + 0.2 * np.cos(4 * angle)) * np.array([np.cos(angle), np.sin(angle)])
star_v = star_velocity(star_k)
star_area = signed_area(star_k, star_v, star_v * star_tau(star_k, star_v))
star_slope, _ = history_slope(star_k, star_velocity, star_tau, 0.002, 0.05, 56.0)
assert star_area < 0 < star_slope
assert abs(star_slope / (-star_area / (2 * np.pi ** 2)) - 1) < 1e-3
# constant length of the mean free path: area of a circle whatever the line
unit_slope, _ = history_slope(star_k, star_velocity, lambda k, v: 1 / np.hypot(*v),
                              0.002, 0.05, 36.0)
unit_area = -2 * np.pi ** 2 * unit_slope
assert abs(unit_area / np.pi - 1) < 1e-3

# ---------- full collision operator ----------
weight = density * 2 * np.pi / N
D = derivative(np.eye(N)).T
difference = phi[:, None] - phi[None, :]
scale = 1 / (tau0 * weight.sum())
W_sym = scale * (0.3 + 2 * np.exp(4 * (np.cos(difference) - 1)))
vn = vf / speed.max()
W_skew = W_sym + 0.25 * scale * (np.outer(vn[0], vn[1]) - np.outer(vn[1], vn[0]))
assert W_skew.min() > 0


def collision(W):
    """Out-scattering minus in-scattering; the last term only fixes the null constant."""
    out = W @ weight
    fix = np.outer(np.ones(N), weight) * out.mean() / weight.sum()
    return np.diag(out) - W * weight[None, :] + fix


def matrix_slope(W, b):
    def sigma(x):
        psi = np.linalg.solve(collision(W) + x * D / density[:, None], vf[1])
        return np.sum(weight * vf[0] * psi) / (2 * np.pi ** 2)
    return (sigma(b) - sigma(-b)) / (2 * b)


small_b = 0.02 / FIELD_T
vector_path = np.linalg.solve(collision(W_sym), vf.T).T
vector_area = signed_area(kf, vf, vector_path)
sym_slope = matrix_slope(W_sym, small_b)
sym_error = abs(sym_slope / (-vector_area / (2 * np.pi ** 2)) - 1)
assert sym_error < 1e-5
naive_ratio = signed_area(kf, vf, vf / (W_sym @ weight)) / vector_area
assert naive_ratio < 0.8

skew_path = np.linalg.solve(collision(W_skew), vf.T).T
adjoint_path = np.linalg.solve(collision(W_skew.T), vf.T).T
skew_slope = matrix_slope(W_skew, small_b)
skew_ratio = skew_slope / (-signed_area(kf, vf, skew_path) / (2 * np.pi ** 2))
mixed = 2 * np.pi * np.mean(adjoint_path[0] * (D @ skew_path[1]))
assert abs(skew_slope / (-mixed / (2 * np.pi ** 2)) - 1) < 1e-5
assert abs(skew_ratio - 1) > 0.05

# ---------- finite temperature: zone sum against energy average of areas ----------
M = 600
u, w = np.meshgrid(np.arange(M) / M, np.arange(M) / M)
kgrid = 2 * np.pi / a * np.array([u, (2 * w - u) / np.sqrt(3)])
egrid, vgrid = band_energy(kgrid), band_velocity(kgrid)
gx, gy = kgrid[0] * a / 2, np.sqrt(3) / 2 * kgrid[1] * a
exy = -np.sqrt(3) * t * a ** 2 * np.sin(gx) * np.sin(gy)
eyy = 3 * t * a ** 2 * np.cos(gx) * np.cos(gy)


def thermal_count(m):
    return np.mean(1 - np.tanh((egrid - m) / (2 * kT)))


mu_t = brentq(lambda m: thermal_count(m) - 1, mu - 0.1 / HARTREE_EV,
              mu + 0.1 / HARTREE_EV, xtol=1e-12)
th = np.tanh((egrid - mu_t) / (2 * kT))
window = (1 - th ** 2) / (4 * kT)
grid_slope = 2 * tau0 ** 2 / cell * np.mean(
    window * (vgrid[0] * vgrid[1] * exy - vgrid[0] ** 2 * eyy))
grid_sxx = 2 * tau0 / cell * np.mean(window * vgrid[0] ** 2)
avg_area = avg_sxx = 0.0
for x in range(-15, 16):
    k = fermi_line(mu_t + x * kT)
    v = band_velocity(k)
    p = 1 / (4 * np.cosh(x / 2) ** 2)
    avg_area += p * signed_area(k, v, v * tau0)
    avg_sxx += p * line_sigma_xx(k, v, v * tau0)
assert abs(grid_slope / (-avg_area / (2 * np.pi ** 2)) - 1) < 1e-4
assert abs(grid_sxx / avg_sxx - 1) < 1e-4

# ---------- worked example ----------
area, sxx, hall_ratio, _, curvature, slope_full = results[0.0]
area_nm2 = area * BOHR_NM ** 2
flux_quantum = sc.h / sc.e * 1e18
flux_count = area_nm2 * field_t / flux_quantum
sxy_s = -2 * sc.e ** 2 / sc.h * flux_count
assert abs(slope_full * B * CONDUCTANCE_S / sxy_s - 1) < 5e-3
sxx_s = sxx * CONDUCTANCE_S
rho = layer_nm * 1e-9 / sxx_s
hall_coefficient = sxy_s / sxx_s ** 2 * layer_nm * 1e-9 / field_t
carrier_m3 = 1 / (cell * BOHR_NM ** 2 * layer_nm * 1e-27)
simple_hall = -1 / (carrier_m3 * sc.e)
assert abs(hall_coefficient / simple_hall / hall_ratio - 1) < 1e-6
length_nm = speed * tau0 * BOHR_NM

thermal_change = avg_area / area - 1
thermal_hall = (avg_area / avg_sxx ** 2) / (area / sxx ** 2) - 1
offsets = 2 * interlayer_ev / HARTREE_EV * np.cos(2 * np.pi * (np.arange(16) + 0.5) / 16)
mu_w = brentq(lambda m: np.mean([electrons_per_cell(m + d) for d in offsets]) - 1,
              mu - 0.02 * t, mu + 0.02 * t, xtol=1e-13)
warped = []
for d in offsets:
    k = fermi_line(mu_w + d)
    v = band_velocity(k)
    warped.append(signed_area(k, v, v * tau0))
warp_change = np.mean(warped) / area - 1
omega_tau = B * tau0 / cyclotron_mass
landau_mev = B / cyclotron_mass * HARTREE_EV * 1e3
zeeman_mev = sc.physical_constants["Bohr magneton in eV/T"][0] * 2 * field_t * 1e3
corner = np.max(kf[1])
k_gap = 2 * (2 * np.pi / (np.sqrt(3) * a) - corner)
drift_nm = 2 * interlayer_ev / HARTREE_EV * layer_nm / BOHR_NM * tau0 * BOHR_NM

print(f"lattice constant, layer spacing: {lattice_nm}, {layer_nm} nm")
print(f"hopping: {hopping_ev:.2f} eV; lifetime: {lifetime_fs:.0f} fs")
print(f"field: {field_t:.1f} T; temperature: {temperature_k:.0f} K")
print(f"film thickness: {film_nm:.0f} nm; bar width: {bar_width_nm:.0f} nm")
print(f"interlayer hopping: {interlayer_ev*1e3:.0f} meV")
print(f"Fermi energy from band zero: {mu*HARTREE_EV:.4f} eV")
kr = np.hypot(*kf) / BOHR_NM
print(f"Fermi radius min, max: {kr.min():.3f}, {kr.max():.3f} 1/nm")
print(f"Fermi speed min, max: {speed.min()*SPEED:.3e}, {speed.max()*SPEED:.3e} m/s")
print(f"cyclotron mass: {cyclotron_mass:.3f} electron masses")
print(f"mean free path min, max: {length_nm.min():.2f}, {length_nm.max():.2f} nm")
print(f"mean-free-path area A: {area_nm2:.1f} nm^2")
print(f"radius of circle of equal area: {np.sqrt(area_nm2/np.pi):.2f} nm")
print(f"flux quantum h/e: {flux_quantum:.1f} T nm^2")
print(f"flux quanta through A: {flux_count:.4f}")
print(f"sigma_xy per layer: {sxy_s:.4e} S")
print(f"sigma_xx per layer: {sxx_s:.4e} S")
print(f"sigma_xy/sigma_xx: {sxy_s/sxx_s:.5f}")
print(f"resistivity: {rho*1e8:.3f} microohm cm")
print(f"carrier density: {carrier_m3*1e-6:.3e} 1/cm^3")
print(f"Hall coefficient: {hall_coefficient:.4e} m^3/C")
print(f"-1/(n e): {simple_hall:.4e} m^3/C")
print(f"film Hall resistance rho_yx/thickness: "
      f"{hall_coefficient*field_t/(film_nm*1e-9)*1e3:.3f} milliohm")
for alpha, r in results.items():
    print(f"lifetime anisotropy {alpha:+.1f}: A = {r[0]*BOHR_NM**2:.1f} nm^2, "
          f"R_H/(-1/ne) = {r[2]:.4f}")
print(f"largest area-law error against orbit histories: "
      f"{max(r[3] for r in results.values()):.1e}")
print(f"hole line, area: {hole_area*BOHR_NM**2:.1f} nm^2")
print(f"concave line, area (model units): {star_area:.4f}")
print(f"concave line, sigma_xy/B (model units): {star_slope:.5f}")
print(f"concave line, unit path length, area from histories: {unit_area:.5f}")
print(f"full collisions, area-law error: {sym_error:.1e}")
print(f"area from out-scattering time / true area: {naive_ratio:.4f}")
print(f"skew collisions, true slope / one-vector area law: {skew_ratio:.4f}")
print(f"omega_c tau: {omega_tau:.5f}")
print(f"finite-field change of sigma_xy/B: {curvature:.2e}")
print(f"thermal change of sigma_xy: {thermal_change:.2e}")
print(f"thermal change of R_H: {thermal_hall:.2e}")
print(f"interlayer warping change of sigma_xy: {warp_change:.2e}")
print(f"Landau spacing: {landau_mev:.4f} meV; kT: {kT*HARTREE_EV*1e3:.2f} meV")
print(f"Zeeman splitting (g = 2): {zeeman_mev:.4f} meV")
print(f"lifetime broadening hbar/tau: {HARTREE_EV*1e3/tau0:.2f} meV")
print(f"smallest k_F times path: {np.min(np.hypot(*kf)*speed*tau0):.0f}")
print(f"breakdown scale (k gap)^2 (magnetic length)^2: {k_gap**2/B:.2e}")
print(f"largest out-of-plane drift in one lifetime: {drift_nm:.2f} nm")
print(f"largest mean free path / bar width: {length_nm.max()/bar_width_nm:.4f}")
print("verified")
```

It prints:

```
lattice constant, layer spacing: 0.283, 0.59 nm
hopping: 0.60 eV; lifetime: 80 fs
field: 1.0 T; temperature: 300 K
film thickness: 10 nm; bar width: 10000 nm
interlayer hopping: 10 meV
Fermi energy from band zero: 0.5008 eV
Fermi radius min, max: 9.419, 9.623 1/nm
Fermi speed min, max: 6.305e+05, 7.378e+05 m/s
cyclotron mass: 1.613 electron masses
mean free path min, max: 50.44, 59.02 nm
mean-free-path area A: 9215.4 nm^2
radius of circle of equal area: 54.16 nm
flux quantum h/e: 4135.7 T nm^2
flux quanta through A: 2.2283
sigma_xy per layer: -1.7265e-04 S
sigma_xx per layer: 2.0257e-02 S
sigma_xy/sigma_xx: -0.00852
resistivity: 2.913 microohm cm
carrier density: 2.444e+22 1/cm^3
Hall coefficient: -2.4824e-10 m^3/C
-1/(n e): -2.5541e-10 m^3/C
film Hall resistance rho_yx/thickness: -24.824 milliohm
lifetime anisotropy -0.3: A = 10273.0 nm^2, R_H/(-1/ne) = 1.1056
lifetime anisotropy +0.0: A = 9215.4 nm^2, R_H/(-1/ne) = 0.9719
lifetime anisotropy +0.3: A = 8993.5 nm^2, R_H/(-1/ne) = 0.9297
largest area-law error against orbit histories: 9.9e-07
hole line, area: -9215.4 nm^2
concave line, area (model units): -8.9578
concave line, sigma_xy/B (model units): 0.45381
concave line, unit path length, area from histories: 3.14159
full collisions, area-law error: 2.4e-07
area from out-scattering time / true area: 0.2454
skew collisions, true slope / one-vector area law: 0.8334
omega_c tau: 0.00872
finite-field change of sigma_xy/B: -4.37e-05
thermal change of sigma_xy: -3.20e-05
thermal change of R_H: 8.37e-04
interlayer warping change of sigma_xy: -2.93e-06
Landau spacing: 0.0718 meV; kT: 25.85 meV
Zeeman splitting (g = 2): 0.1158 meV
lifetime broadening hbar/tau: 8.23 meV
smallest k_F times path: 485
breakdown scale (k gap)^2 (magnetic length)^2: 2.69e+04
largest out-of-plane drift in one lifetime: 1.43 nm
largest mean free path / bar width: 0.0059
verified
```
